# Hole injection from a hemispherical catalyst into silicon with bulk recombination: a numerical check

```python
"""Steady excess holes around a hemispherical catalyst on silicon.

Result under test, for a fixed excess density p_a at radius a:
    p(r) = p_a (a/r) exp(-(r-a)/L),   L = sqrt(D tau)
    J = D p_a (1/a + 1/L),            I = 2 pi a^2 J
D: hole diffusivity, tau: bulk lifetime, J: hole flux density into silicon,
I: total hole rate. The free silicon surface is reflecting unless a surface
loss speed S is given. Lengths are in cm and times in s inside the program.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp, solve_ivp
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import exp1

q = const.e
temperature = 298.0
thermal_voltage = const.k * temperature / q
mobility = 300.0
lifetime = 1e-5
donors = 1e17
p_contact = 1e12
radius = 500e-7
D = mobility * thermal_voltage
L = np.sqrt(D * lifetime)


def profile(r, a, length):
    """Excess density divided by its contact value."""
    return a / r * np.exp(-(r - a) / length)


def flux_density(a, length):
    """Hole flux density for the example's D and contact density."""
    return D * p_contact * (1 / a + 1 / length)


def solve_half_space(S, nr=320, nt=24):
    """Finite volumes in (r, theta); contact density is one."""
    r = radius * np.exp(np.linspace(0, np.log(15 * L / radius), nr + 1))
    middle = (r[1:] + r[:-1]) / 2
    edge = np.concatenate(([r[0]], middle, [r[-1]]))
    theta = np.linspace(0, np.pi / 2, nt + 1)
    dtheta = theta[1]
    weight = np.cos(theta[:-1]) - np.cos(theta[1:])
    index = np.arange((nr + 1) * nt).reshape(nr + 1, nt)
    g_radial = (2 * np.pi * D * (middle**2 / np.diff(r))[:, None]
                * weight[None, :])
    ring = np.pi * np.diff(edge**2)
    g_angular = D * (ring / (r * dtheta))[:, None] * np.sin(theta[1:-1])
    left = np.concatenate((index[:-1].ravel(), index[:, :-1].ravel()))
    right = np.concatenate((index[1:].ravel(), index[:, 1:].ravel()))
    g = np.concatenate((g_radial.ravel(), g_angular.ravel()))
    bulk = (2 * np.pi * np.diff(edge**3) / 3)[:, None] * weight / lifetime
    surface = np.zeros_like(bulk)
    surface[:, -1] = ring * S / (1 + S * r * dtheta / (2 * D))
    loss = (bulk + surface).ravel()
    every = index.ravel()
    rows = np.concatenate((left, right, left, right, every))
    cols = np.concatenate((left, right, right, left, every))
    vals = np.concatenate((g, g, -g, -g, loss))
    matrix = coo_matrix((vals, (rows, cols))).tocsr()
    density = np.zeros(every.size)
    density[:nt] = 1.0
    free = index[1:-1].ravel()
    rhs = -(matrix @ density)[free]
    density[free] = spsolve(matrix[free][:, free].tocsc(), rhs)
    injected = np.sum((matrix @ density)[:nt])
    surface_rate = np.sum(surface.ravel() * density)
    return r, density.reshape(nr + 1, nt), injected, surface_rate


# Half-space solution with a reflecting surface
r_grid, p_grid, rate_grid, _ = solve_half_space(0.0)
rate_unit = 2 * np.pi * D * radius * (1 + radius / L)
profile_error = np.max(np.abs(p_grid - profile(r_grid, radius, L)[:, None]))
rate_error = abs(rate_grid / rate_unit - 1)
assert profile_error < 1e-3
assert rate_error < 1e-3
near = r_grid < 3 * L
relative = p_grid[near] / profile(r_grid[near], radius, L)[:, None] - 1
assert np.max(np.abs(relative)) < 5e-3


def numerical_flux(a, length=1.0, exchange=np.inf):
    """Boundary-value flux for D=1 and supply density one."""
    x = a + 20 * length * np.linspace(0, 1, 400)**3

    def equation(r, y):
        return np.vstack((y[1], y[0] / length**2 - 2 * y[1] / r))

    def boundary(start, end):
        return np.array([start[0] - 1 - start[1] / exchange, end[0]])

    answer = solve_bvp(equation, boundary, x, np.zeros((2, x.size)),
                       tol=1e-7, max_nodes=30000)
    assert answer.success
    return -answer.y[1, 0]


# Small, middle and large radius, with fast and slow contact exchange
bvp_error = 0.0
for a_test in (0.05, 0.5, 5.0):
    for exchange in (1.0, 30.0, np.inf):
        formula = 1 / (1 / exchange + 1 / (1 / a_test + 1))
        error = abs(numerical_flux(a_test, 1.0, exchange) / formula - 1)
        bvp_error = max(bvp_error, error)
assert bvp_error < 1e-5

# Logarithmic sensitivities to radius and lifetime at a/L = 0.05
a_test, step = 0.05, 0.01
log_ratio = np.log((1 + step) / (1 - step))
slope_a = np.log(numerical_flux(a_test * (1 + step))
                 / numerical_flux(a_test * (1 - step))) / log_ratio
slope_tau = np.log(numerical_flux(a_test, np.sqrt(1 + step))
                   / numerical_flux(a_test, np.sqrt(1 - step))) / log_ratio
assert abs(slope_a + 1 / (1 + a_test)) < 5e-4
assert abs(slope_tau + a_test / (2 * (1 + a_test))) < 5e-4


# Hole balance and radius enclosing half of the recombination
def recombined(outer):
    """Recombination rate inside outer, for contact density one."""
    value, _ = quad(lambda x: 2 * np.pi * (x * L)**2
                    * profile(x * L, radius, L) / lifetime * L,
                    radius / L, outer / L, epsabs=0, epsrel=1e-10, limit=200)
    return value


def surviving(R):
    return ((1 + R / L) / (1 + radius / L)
            * np.exp(-(R - radius) / L))


half_radius = brentq(lambda R: surviving(R) - 0.5, radius, 10 * L)
assert abs(recombined(40 * L) / rate_unit - 1) < 1e-7
assert abs(recombined(half_radius) / rate_unit - 0.5) < 1e-7

# Surface loss changes the injected rate and the fate of the holes
surface_results = []
for S in (10.0, 1000.0):
    _, _, rate_s, lost_s = solve_half_space(S)
    change = rate_s / rate_grid - 1
    bound = (S * radius / D * np.exp(2 * radius / L)
             * exp1(2 * radius / L) / (1 + radius / L))
    surface_results.append((S, change, bound, lost_s / rate_s))
assert abs(surface_results[0][1] / surface_results[0][2] - 1) < 0.03
assert 0 < surface_results[1][1] < surface_results[1][2]
weak_share = 10.0 * L / (D * (1 + radius / L))
assert abs(surface_results[0][3] / weak_share - 1) < 0.04

# Spherical depletion layer, checked by integrating Poisson's equation.
# Full depletion at this band bending needs an excess hole density at the
# neutral edge well below 5e7 cm^-3, so the layer is a separate case from the
# example's p_contact, which allows a bending of at most about 0.30 V.
band_bending = 0.55
relative_permittivity = 11.7
permittivity = relative_permittivity * const.epsilon_0 / 100
planar_width = np.sqrt(2 * permittivity * band_bending / (q * donors))


def depletion_edge(a):
    def mismatch(b):
        return (q * donors / (6 * permittivity)
                * (2 * b**3 / a - 3 * b**2 + a**2) - band_bending)
    return brentq(mismatch, a, a + 10 * planar_width, xtol=1e-15)


edges = []
for a in (radius, 50e-7):
    b = depletion_edge(a)
    poisson = solve_ivp(
        lambda r, y: [y[1], -2 * y[1] / r - q * donors / permittivity],
        (b, a), [0.0, 0.0], rtol=1e-10, atol=1e-12)
    assert poisson.success
    assert abs(poisson.y[0, -1] + band_bending) < 1e-6
    edges.append(b)
depletion_factor = (edges[0] * (1 + edges[0] / L)
                    / (radius * (1 + radius / L)))

# Neighbours on a square lattice: explicit sum and continuum estimate
spacing = 10e-4
reach = int(np.ceil(25 * L / spacing))
line = np.arange(-reach, reach + 1)
distance = spacing * np.hypot(line[:, None], line[None, :])
distance = distance[distance > 0]
neighbour_sum = np.sum(radius / distance * np.exp(-distance / L))
cell_radius = spacing / np.sqrt(np.pi)
continuum_sum = (2 * np.pi * radius * L / spacing**2
                 * np.exp(-cell_radius / L))
assert abs(neighbour_sum / continuum_sum - 1) < 0.02

# Thermal exchange speed, mean free path and catalyst motion
hole_mass = 0.4
mass = hole_mass * const.m_e
exchange_speed = 100 * np.sqrt(const.k * temperature / (2 * np.pi * mass))
mean_speed = 100 * np.sqrt(8 * const.k * temperature / (np.pi * mass))
free_path = 3 * D / mean_speed
diffusion_speed = D / radius + D / L
exchange_factor = 1 / (1 + diffusion_speed / exchange_speed)
sink_speed = 1e-4 / 60
J = flux_density(radius, L)
I = 2 * np.pi * radius**2 * J

print(f"Temperature: {temperature:.0f} K")
print(f"Hole mobility: {mobility:.0f} cm2/Vs")
print(f"Lifetime: {lifetime * 1e6:.1f} us")
print(f"Donor density: {donors:.1e} cm^-3")
print(f"Contact excess hole density: {p_contact:.1e} cm^-3")
print(f"Catalyst radius: {radius * 1e7:.0f} nm")
print(f"Hole diffusivity D: {D:.3f} cm2/s")
print(f"Diffusion length L: {L * 1e4:.2f} um")
print(f"Ratio a/L: {radius / L:.5f}")
for r_um in (1, 5, 50, 100, 200):
    value = p_contact * profile(r_um * 1e-4, radius, L)
    print(f"Excess holes at r={r_um} um: {value:.3e} cm^-3")
print(f"Hole flux density J: {J:.4e} cm^-2 s^-1")
print(f"J as current density: {q * J * 1e3:.3f} mA/cm2")
print(f"Total hole current: {q * I * 1e12:.2f} pA")
print(f"Small-radius J: {q * D * p_contact / radius * 1e3:.3f} mA/cm2")
print(f"Planar J: {q * D * p_contact / L * 1e3:.4f} mA/cm2")
for a_um in (5, 50, 500):
    value = q * flux_density(a_um * 1e-4, L) * 1e3
    print(f"J for a={a_um} um: {value:.4f} mA/cm2")
for tau_us in (1, 100):
    value = q * flux_density(radius, np.sqrt(D * tau_us * 1e-6)) * 1e3
    print(f"J for lifetime {tau_us} us: {value:.3f} mA/cm2")
print(f"dlnJ/dln a, example: {-L / (L + radius):.5f}")
print(f"dlnJ/dln tau, example: {-radius / (2 * (L + radius)):.5f}")
print(f"Half-recombination radius: {half_radius * 1e4:.2f} um")
print(f"Half-space profile error / p_a: {profile_error:.2e}")
print(f"Half-space current relative error: {rate_error:.2e}")
print(f"Largest boundary-value flux error: {bvp_error:.2e}")
for S, change, bound, share in surface_results:
    print(f"S={S:.0f} cm/s, injection rise: {100 * change:.4f} %")
    print(f"S={S:.0f} cm/s, upper bound: {100 * bound:.4f} %")
    print(f"S={S:.0f} cm/s, surface share: {100 * share:.2f} %")
print(f"Band bending, for p_a far below the example's: {band_bending:.2f} V")
print(f"Relative permittivity: {relative_permittivity:.1f}")
print(f"Neutral edge for a=500 nm: {edges[0] * 1e7:.1f} nm")
print(f"Neutral edge for a=50 nm: {edges[1] * 1e7:.1f} nm")
print(f"Current factor from depletion at such low p_a: {depletion_factor:.3f}")
print(f"Hole mass: {hole_mass:.1f} electron masses")
print(f"Thermal exchange speed: {exchange_speed:.3e} cm/s")
print(f"Length D/k: {D / exchange_speed * 1e7:.1f} nm")
print(f"Flux factor from exchange: {exchange_factor:.4f}")
print(f"Hole mean free path: {free_path * 1e7:.1f} nm")
print(f"Lattice spacing: {spacing * 1e4:.0f} um")
print(f"Neighbour sum: {neighbour_sum:.3f}")
print(f"Continuum neighbour sum: {continuum_sum:.3f}")
print(f"Flux factor in lattice: {1 / (1 + neighbour_sum):.3f}")
print(f"Injection level p_a/N_D: {p_contact / donors:.1e}")
print(f"Motion ratio vL/D at 1 um/min: {sink_speed * L / D:.2e}")
print("ALL CHECKS PASSED")
```

Output:

```
Temperature: 298 K
Hole mobility: 300 cm2/Vs
Lifetime: 10.0 us
Donor density: 1.0e+17 cm^-3
Contact excess hole density: 1.0e+12 cm^-3
Catalyst radius: 500 nm
Hole diffusivity D: 7.704 cm2/s
Diffusion length L: 87.77 um
Ratio a/L: 0.00570
Excess holes at r=1 um: 4.972e+11 cm^-3
Excess holes at r=5 um: 9.500e+10 cm^-3
Excess holes at r=50 um: 5.690e+09 cm^-3
Excess holes at r=100 um: 1.609e+09 cm^-3
Excess holes at r=200 um: 2.575e+08 cm^-3
Hole flux density J: 1.5496e+17 cm^-2 s^-1
J as current density: 24.827 mA/cm2
Total hole current: 389.98 pA
Small-radius J: 24.686 mA/cm2
Planar J: 0.1406 mA/cm2
J for a=5 um: 2.6092 mA/cm2
J for a=50 um: 0.3875 mA/cm2
J for a=500 um: 0.1653 mA/cm2
J for lifetime 1 us: 25.131 mA/cm2
J for lifetime 100 us: 24.730 mA/cm2
dlnJ/dln a, example: -0.99434
dlnJ/dln tau, example: -0.00283
Half-recombination radius: 147.31 um
Half-space profile error / p_a: 6.98e-07
Half-space current relative error: 1.52e-04
Largest boundary-value flux error: 2.31e-09
S=10 cm/s, injection rise: 0.0255 %
S=10 cm/s, upper bound: 0.0255 %
S=10 cm/s, surface share: 1.12 %
S=1000 cm/s, injection rise: 2.1371 %
S=1000 cm/s, upper bound: 2.5515 %
S=1000 cm/s, surface share: 52.94 %
Band bending, for p_a far below the example's: 0.55 V
Relative permittivity: 11.7
Neutral edge for a=500 nm: 580.2 nm
Neutral edge for a=50 nm: 112.3 nm
Current factor from depletion at such low p_a: 1.161
Hole mass: 0.4 electron masses
Thermal exchange speed: 4.239e+06 cm/s
Length D/k: 18.2 nm
Flux factor from exchange: 0.9647
Hole mean free path: 13.6 nm
Lattice spacing: 10 um
Neighbour sum: 2.568
Continuum neighbour sum: 2.586
Flux factor in lattice: 0.280
Injection level p_a/N_D: 1.0e-05
Motion ratio vL/D at 1 um/min: 1.90e-09
ALL CHECKS PASSED
```
